\section*{Rounding errors in transfer-matrix products and scattering-matrix recursion for multichannel barriers}

\section{Definitions and conventions}

Hartree atomic units are used, with particle mass 1. The wave function has $N$ coupled components and obeys
\begin{equation}
-\tfrac12\psi''+W\psi=E\psi ,
\end{equation}
where $W(z)$ is real, symmetric and piecewise constant. Both leads have the same diagonal $W$ with thresholds $\epsilon_j<E$, so all lead channels are open. Let $K=\mathrm{diag}(k_j)$ with $k_j=\sqrt{2(E-\epsilon_j)}$. At every interface, including those inside the barrier, right-going and left-going amplitudes $a,b$ are defined by
\begin{equation}
\psi=K^{-1/2}(a+b),\qquad \psi'=iK^{1/2}(a-b). \label{amp}
\end{equation}
Inside the barrier this amounts to inserting a lead of zero length, which changes nothing physically.

For a section with ends $L$ and $R$, the transfer and scattering matrices are defined by
\begin{equation}
\begin{pmatrix}a_R\\b_R\end{pmatrix}=M\begin{pmatrix}a_L\\b_L\end{pmatrix},\qquad
\begin{pmatrix}b_L\\a_R\end{pmatrix}=\begin{pmatrix}r&t'\\t&r'\end{pmatrix}\begin{pmatrix}a_L\\b_R\end{pmatrix}. \label{def}
\end{equation}
Norms are spectral unless stated otherwise, and $u$ is the machine epsilon.

\textbf{Flux.} Since $W$ is Hermitian, $\mathrm{Im}\,\psi^\dagger\psi'$ is constant in $z$. From (\ref{amp}),
$\psi^\dagger\psi'=i(a^\dagger a-b^\dagger b+b^\dagger a-a^\dagger b)$. The last two terms form an imaginary number, which $i$ makes real, so the flux is $a^\dagger a-b^\dagger b$. Hence
\begin{equation}
M^\dagger\Sigma M=\Sigma,\qquad M^{-1}=\Sigma M^\dagger\Sigma,\qquad \Sigma=\mathrm{diag}(1,-1), \label{flux}
\end{equation}
and the scattering matrix is unitary. All its blocks have norm at most 1.

\textbf{Reciprocity.} Since $W$ is symmetric, $\psi^T\phi'-\psi'^T\phi$ is constant for two solutions. If $\phi$ has amplitudes $c,d$, this quantity is $2i(b^Tc-a^Td)$. Equating its values at the two ends and moving outgoing amplitudes of $\psi$ to one side gives
$b_L^Tc_L+a_R^Td_R=a_L^Td_L+b_R^Tc_R$. This says that the scattering matrix is symmetric: $r=r^T$, $r'=r'^T$, $t'=t^T$.

\section{Extracting scattering data from $M$}

The second row of (\ref{def}) for $M$ is $b_R=M_{21}a_L+M_{22}b_L$. Equation (\ref{flux}) also gives $M\Sigma M^\dagger=\Sigma$, whose lower block is $M_{22}M_{22}^\dagger=1+M_{21}M_{21}^\dagger$, so $M_{22}$ is invertible. Solving for $b_L$ and inserting it in the first row yields
\begin{equation}
\begin{aligned}
r&=-M_{22}^{-1}M_{21}, & t'&=M_{22}^{-1},\\
r'&=M_{12}M_{22}^{-1}, & t&=M_{11}-M_{12}M_{22}^{-1}M_{21}.
\end{aligned}\label{extract}
\end{equation}
The last formula is a Schur complement. In exact arithmetic $t=t'^T$, but the two routes have different rounding errors.

\section{The uniform barrier}

Let $W-E$ be positive definite in a barrier of thickness $L$. Define $Q=[2(W-E)]^{1/2}$, with eigenvalues from $\kappa_{\min}$ to $\kappa_{\max}$. Since $\psi''=Q^2\psi$, the pair $(\psi,\psi')$ is propagated by
\begin{equation}
P=\begin{pmatrix}C&Q^{-1}S\\QS&C\end{pmatrix},\quad C=\cosh QL,\quad S=\sinh QL .
\end{equation}
Equation (\ref{amp}) gives $b=\frac12(K^{1/2}\psi+iK^{-1/2}\psi')$, and a unit left-going wave has $\psi=K^{-1/2}$, $\psi'=-iK^{1/2}$. Therefore
\begin{equation}
\begin{aligned}
M_{22}=\tfrac12\big[&K^{1/2}CK^{-1/2}+K^{-1/2}CK^{1/2}\\
&-iK^{1/2}Q^{-1}SK^{1/2}+iK^{-1/2}QSK^{-1/2}\big].
\end{aligned}
\end{equation}
Put $J=K+iQ$ and $\bar J=K-iQ$. The terms with $e^{QL}$ combine through
\begin{equation}
Ke^{QL}+e^{QL}K-iKe^{QL}Q^{-1}K+iQe^{QL}=-iJe^{QL}Q^{-1}J ,
\end{equation}
as expansion of the right side shows. Those with $e^{-QL}$ follow by $Q\to-Q$, which also reverses the sign of $Q^{-1}$. Thus
\begin{equation}
M_{22}=-\tfrac i4K^{-1/2}\left[Je^{QL}Q^{-1}J-\bar Je^{-QL}Q^{-1}\bar J\right]K^{-1/2}. \label{m22}
\end{equation}
Now let $Z=e^{-QL}$, $H=Q^{1/2}K^{-1}Q^{1/2}$ and $U=(1+iH)^{-1}(1-iH)$. Because $H$ is real and symmetric, $U$ is symmetric and unitary. From $K^{-1}Q=Q^{-1/2}HQ^{1/2}$ one finds
$Q^{1/2}J^{-1}\bar JQ^{-1/2}=U$; its transpose is $Q^{-1/2}\bar JJ^{-1}Q^{1/2}=U$. The bracket in (\ref{m22}) is therefore $JQ^{-1/2}(Z^{-1}-UZU)Q^{-1/2}J$. Inverting, with $(-i/4)^{-1}=4i$, gives
\begin{equation}
t=t'=4iA(1-ZUZU)^{-1}ZA^T,\quad A=K^{1/2}J^{-1}Q^{1/2}. \label{closed}
\end{equation}
$J$ is invertible: $Jv=0$ would make the real part $v^\dagger Kv$ of $v^\dagger Jv$ vanish, although $K>0$.

Since $A$ does not depend on $L$, the largest singular value of $t$ scales as $e^{-\kappa_{\min}L}$ and the smallest as $e^{-\kappa_{\max}L}$ for a thick barrier. The slowest channel controls the current, while the fastest controls the growth of $M$.

\section{Condition number and loss of precision}

By (\ref{flux}), $\|M^{-1}\|=\|M\|$, so $\mathrm{cond}(M)=\|M\|^2$. To evaluate it, note that $(M^\dagger M)^{-1}=\Sigma M^\dagger M\Sigma$. Adding $M^\dagger M$ cancels the off-diagonal blocks:
\begin{equation}
M^\dagger M+(M^\dagger M)^{-1}=2\begin{pmatrix}M_{11}^\dagger M_{11}+M_{21}^\dagger M_{21}&0\\0&M_{12}^\dagger M_{12}+M_{22}^\dagger M_{22}\end{pmatrix}.
\end{equation}
Unitarity gives $r^\dagger t'+t^\dagger r'=0$, so $r't'^{-1}=-(t^\dagger)^{-1}r^\dagger$ and
$M_{11}=t-r't'^{-1}r=(t^\dagger)^{-1}(t^\dagger t+r^\dagger r)=(t^\dagger)^{-1}$. With $M_{11}^\dagger M_{11}-M_{21}^\dagger M_{21}=1$ from (\ref{flux}), the upper block is $2[2(t^\dagger t)^{-1}-1]$. The lower block has the same eigenvalues, because $M_{22}=t'^{-1}$, $M_{22}^\dagger M_{22}-M_{12}^\dagger M_{12}=1$ and $t'=t^T$. An eigenvalue $\mu$ of $M^\dagger M$ thus obeys $\mu+1/\mu=2(2/\tau-1)$, with $\tau$ an eigenvalue of $t^\dagger t$. The larger root, at the smallest $\tau$, is
\begin{equation}
\mathrm{cond}(M)=\frac{\left(1+\sqrt{1-\tau_{\min}}\right)^2}{\tau_{\min}}\sim e^{2\kappa_{\max}L}. \label{cond}
\end{equation}

The condition number is not itself the error of each extracted quantity. Replace $M$ by $M+F$. To first order, $\delta(M_{22}^{-1})=-M_{22}^{-1}F_{22}M_{22}^{-1}$. Differentiating (\ref{extract}) and using $t'M_{21}=-r$ and $M_{12}t'=r'$ gives
\begin{align}
\delta t'&=-t'F_{22}t', \qquad \delta r=-t'(F_{21}+F_{22}r),\\
\delta r'&=(F_{12}-r'F_{22})t',\\
\delta t&=F_{11}+F_{12}r-r'F_{21}-r'F_{22}r .
\end{align}

When $M$ is built slice by slice, step $m$ makes an error of order $u\|M_m\|$, which the remaining slices multiply. The product of the two growth factors is at most a constant times $e^{\kappa_{\max}L}$. The last multiplication alone already leaves an error of order $ue^{\kappa_{\max}L}$. Taking this as the size of $F$, apart from an algebraic factor in the slice number, and assuming that $F$ has no special channel structure, one obtains the estimates
\begin{align}
\frac{\|\delta t\|}{\|t\|}&\sim u\,e^{(\kappa_{\max}+\kappa_{\min})L} &&\text{(Schur complement)},\label{schur}\\
\frac{\|\delta t'\|}{\|t'\|},\ \|\delta r\|,\ \|\delta r'\|&\sim u\,e^{(\kappa_{\max}-\kappa_{\min})L} &&\text{(inversion)}.\label{inverse}
\end{align}
Backward-stable linear solves add errors equivalent to an $F$ of the same order. First-order theory requires $\|t'F_{22}\|\ll1$.

The loss $e^{2\kappa L}$ in $t$ therefore belongs to the Schur complement when all decay rates equal $\kappa$. It also occurs with one channel, where a small $t$ is formed by subtracting two large numbers. Inversion has no exponential loss in that case. In a uniform barrier with unequal rates and channel mixing of order one, inversion fails too: rounding errors of the fastest-growing solution hide the slower one that carries the current. For weak coupling the same loss sets in only at a larger thickness. In a non-uniform barrier the local rates do not decide the matter: the last multiplication leaves a relative error of order $u$ times the ratio of the largest to the smallest singular value of $t$, and inversion can remain accurate when the eigenvectors of $W$ rotate strongly from slice to slice. If the channels are uncoupled, the zero blocks of $M$ stay zero and each channel can be inverted separately; (\ref{inverse}) then overestimates the loss.

\section{The star product}

Join section $A$ to section $B$ on its right. The amplitudes at the junction satisfy
\begin{equation}
a=t_Aa_L+r'_Ab,\qquad b=r_Ba+t'_Bb_R .
\end{equation}
Eliminating $b$ gives $a=D(t_Aa_L+r'_At'_Bb_R)$ with $D=(1-r'_Ar_B)^{-1}$. Inserting $a$ and $b$ in $a_R=t_Ba+r'_Bb_R$ and $b_L=r_Aa_L+t'_Ab$ yields
\begin{equation}
\begin{aligned}
t&=Gt_A, & r'&=r'_B+Gr'_At'_B, \qquad G=t_BD,\\
r&=r_A+t'_Ar_BDt_A, & t'&=t'_A(1-r_Br'_A)^{-1}t'_B .
\end{aligned}\label{star}
\end{equation}
The last entry uses $1+r_BDr'_A=(1-r_Br'_A)^{-1}$, verified by multiplying by $1-r_Br'_A$. The matrix $D$ sums the multiple reflections at the junction.

The recursion is as follows.
\begin{enumerate}
\item Choose slices of fixed thickness $d$ with $\kappa_{\max}d$ of order one or less. Obtain each slice's scattering matrix from its transfer matrix; the loss there does not depend on $L$.
\item Start with the first slice and append the others by (\ref{star}).
\item If $t$ may underflow, store $t=e^{\lambda}\hat t$ with $\|\hat t\|_F=1$. After $\hat t\leftarrow G\hat t$, add the logarithm of its norm to $\lambda$ and renormalize.
\end{enumerate}

The inverse is well behaved. Since $t_B$ is invertible, $r_B^\dagger r_B=1-t_B^\dagger t_B$ implies $\|r_B\|<1$. With $\|r'_A\|\le1$, the geometric series gives
\begin{equation}
\|D\|\le\frac1{1-\|r_B\|}, \label{dbound}
\end{equation}
which depends on the added slice and not on the thickness already treated.

\section{Why the recursion is stable}

Let an error $\delta$ be present in $r'_A$. Then $\delta D=D\delta r_BD$, and
\begin{equation}
\delta(Dr'_A)=D\delta(1+r_BDr'_A)=D\delta(1-r_Br'_A)^{-1}.
\end{equation}
Multiplication by $t_B$ on the left and $t'_B$ on the right gives the new error. By reciprocity, the right factor $(1-r_Br'_A)^{-1}t'_B$ equals $G^T$. After slices $m+1,\ldots,n$,
\begin{equation}
\delta r'_n=G_{nm}\,\delta r'_m\,G_{nm}^T,\qquad G_{nm}=t_nt_m^{-1}, \label{damp}
\end{equation}
where $G_{nm}$ is the product of the gains, identified from $t_{j+1}=G_jt_j$.

For a uniform barrier with $L_n=nd$, insert (\ref{closed}), writing $Z_n=e^{-QL_n}$:
\begin{equation}
G_{nm}=A(1-Z_nUZ_nU)^{-1}Z_nZ_m^{-1}(1-Z_mUZ_mU)A^{-1}.
\end{equation}
Unitarity of $U$ bounds the two bracketed factors, so
\begin{equation}
\|G_{nm}\|\le\mathrm{cond}(A)\,e^{-\kappa_{\min}(L_n-L_m)}\,
\frac{1+e^{-2\kappa_{\min}L_m}}{1-e^{-2\kappa_{\min}L_n}}. \label{gain}
\end{equation}
The last fraction is at most $2/(1-e^{-2\kappa_{\min}d})$. Call this times $\mathrm{cond}(A)$ the constant $g$. An old reflection error is thus damped as $e^{-2\kappa_{\min}(L_n-L_m)}$: a perturbation far to the left is reached and reported back by evanescent waves.

If each step makes a local error of at most $cu$, with $c$ independent of $n$, then to first order in $u$
\begin{equation}
\|\delta r'_n\|\le cug^2\sum_{j\ge0}e^{-2\kappa_{\min}jd}
=\frac{cug^2}{1-e^{-2\kappa_{\min}d}} .
\end{equation}
This bounded error, together with local rounding, gives $\|\delta G_m\|\le c'u$. From $t_{m+1}=G_mt_m$,
\begin{equation}
\delta t_n=G_{n1}\delta t_1+\sum_{m=1}^{n-1}G_{n,m+1}\,\delta G_m\,t_m .
\end{equation}
Each term is bounded by a constant times $ue^{-\kappa_{\min}L_n}$, the decay of $\|t_n\|$ itself. The relative error of $t$ in norm therefore grows at most linearly with $n$. The same argument, transposed, applies to $t'$. The increments of $r$ contain $t'$ and $t$ and decay as $e^{-2\kappa_{\min}L_n}$; once they fall below the resolution of $r$, they no longer change it, so its error is bounded too.

For $L\to\infty$ the barrier wave satisfies $\psi'=-Q\psi$ at the left interface. With $X=K^{-1/2}QK^{-1/2}$, equation (\ref{amp}) becomes $i(1-r)=-X(1+r)$, hence
\begin{equation}
r_\infty=-(X-i)^{-1}(X+i). \label{limit}
\end{equation}
This matrix is unitary: reflection is total, with finite phase shifts. Mirror symmetry gives $r'_\infty=r_\infty$.

These results have limits. As $\kappa_{\min}\to0$ the exponential damping disappears and the bound diverges. Exactly at threshold $\|t\|$ falls only as $1/L$ for a thick barrier, so by (\ref{damp}) an old reflection error decays only as $(L_m/L_n)^2$. The proof does not cover this case or a barrier with an open channel. Closed lead channels would invalidate the unitarity argument. The gain bound (\ref{gain}) is proved for a uniform barrier; a non-uniform case is examined numerically below. The guarantee for $t$ is relative to its norm and does not protect singular values far below the largest.

\section{Worked example}

Take the two-channel model
\begin{equation}
E=0.3,\quad \epsilon=(0,\,0.1),\quad
W=\begin{pmatrix}0.5&0.2\\0.2&1.2\end{pmatrix}\ \text{hartree},\quad d=0.5\ \text{bohr}.
\end{equation}
The eigenvalues of $W-E$ are $0.55\pm\sqrt{0.35^2+0.2^2}$ hartree. Doubling them and taking square roots gives $\kappa_{\min}=0.5420$ and $\kappa_{\max}=1.3807$ bohr$^{-1}$. The lead wave numbers are $\sqrt{0.6}=0.7746$ and $\sqrt{0.4}=0.6325$ bohr$^{-1}$.

At 8 bohr, $\tau_{\min}=5.932\times10^{-10}$. Equation (\ref{cond}) is then close to $4/\tau_{\min}=6.743\times10^9$, in agreement with the directly computed condition number. Between 8 and 34 bohr, the fitted error rates are 1.937 bohr$^{-1}$ for the Schur complement and 0.842 bohr$^{-1}$ for inversion; the predictions are $\kappa_{\max}+\kappa_{\min}=1.923$ and $\kappa_{\max}-\kappa_{\min}=0.839$ bohr$^{-1}$. With unit prefactor in (\ref{inverse}), inversion would lose all digits near $-\ln u/0.839\approx43$ bohr. The errors tabulated below for 10 to 40 bohr lie a factor of 10 to 150 under that estimate, which moves the limit out by 3 to 6 bohr.

The relative errors of transmission, in the Frobenius norm and against high-precision interface matching, are:
\begin{center}
\begin{tabular}{rcccc}
$L$ (bohr) & $\|t\|_F$ & Schur & inversion & star\\
10 & $8.3\times10^{-3}$ & $7\times10^{-9}$ & $6\times10^{-14}$ & $5\times10^{-15}$\\
20 & $3.7\times10^{-5}$ & $2$ & $3\times10^{-11}$ & $1\times10^{-14}$\\
40 & $7.2\times10^{-10}$ & $1\times10^{17}$ & $7\times10^{-3}$ & $2\times10^{-14}$\\
60 & $1.4\times10^{-14}$ & $3\times10^{33}$ & $1.0$ & $3\times10^{-14}$
\end{tabular}
\end{center}

The saturation of the inversion error at 60 bohr can be estimated. The smallest singular value of $M_{22}$ should be about $1/(1.4\times10^{-14})=7\times10^{13}$. Its largest is the inverse of the weakest singular value of $t$, $1/(1.6\times10^{-36})$, so rounding is of order $2.2\times10^{-16}/(1.6\times10^{-36})\approx10^{20}$. This generically replaces the small singular value by a much larger one. The computed $t'$ is then far too small, and its relative error is close to 1. In this regime the rounded $M_{22}$ can also come out exactly singular, and the inversion then breaks down.

Conversely, the weakest singular value of $t$ at 60 bohr is $1.6\times10^{-36}$, but the star result gives $7\times10^{-32}$. That number is rounding noise: it lies below $u\|t\|\approx3\times10^{-30}$, and its digits depend on the order of the operations. The largest singular value of $M_{22}$ is well determined, and its inverse reproduces the weak value. The star product preserves the dominant transmission, not this extra information.

For the star recursion, $\|r_B\|=0.699$, so (\ref{dbound}) allows $\|D\|$ up to 3.33; the largest value found up to 60 bohr is 0.93. Here $\mathrm{cond}(A)=1.11$. An injected error in $r'$ decays at 1.084 bohr$^{-1}$, equal to $2\kappa_{\min}$ to the digits shown.

At 1000 bohr (52.9 nm), $\|t\|_F=7.65\times10^{-236}$ and its relative error is $4\times10^{-13}$. The slice number has grown from 120 to 2000 since 60 bohr, a factor of 17, and the error by about 14, consistent with linear growth. The error of $r$ remains $5\times10^{-16}$. The total transmission $\|t\|_F^2\approx6\times10^{-471}$ is already outside the double-precision range, so its logarithm must be used. At 5000 bohr, the scaled recursion gives $\ln\|t\|_F=-2709.413$, matching the reference, and $r'$ agrees with (\ref{limit}) to $3\times10^{-16}$.

As a non-uniform case, take a 60-bohr barrier in which slice $j$ has the potential $W+0.1\begin{pmatrix}\cos\theta_j&\sin\theta_j\\ \sin\theta_j&-\cos\theta_j\end{pmatrix}$ hartree with $\theta_j=2\pi j/5$, a weak modulation with a period of five slices. There the star errors stay below $4\times10^{-14}$, while inversion of the transfer product has a relative error of 1.0. This supports stability in that non-uniform case without extending the proof.

\section*{Numbers as computed}
\begin{verbatim}
energy = 0.300 hartree; slice thickness = 0.500 bohr
lead thresholds (hartree): [0.  0.1]
barrier matrix (hartree): [[0.5, 0.2], [0.2, 1.2]]
lead wave numbers = 0.774597, 0.632456 1/bohr
kappa_min, kappa_max = 0.542009, 1.380661 1/bohr
double-precision machine epsilon = 2.220e-16
condition number at 8 bohr, direct = 6.743021e+09
condition number at 8 bohr, from tau_min = 6.743021e+09
smallest transmission eigenvalue at 8 bohr = 5.932060e-10
fitted growth rate / predicted rate (1/bohr), 8 to 34 bohr:
  condition number: 2.7613 / 2.7613
  t, Schur: 1.9373 / 1.9227
  t', inverse: 0.8420 / 0.8387
  r, transfer: 0.8435 / 0.8387
  one-channel t, Schur: 2.3571 / 2.3664
one-channel t', inverse: largest relative error = 4.23e-15
estimated t' precision limit = 42.98 bohr
L (bohr) | norm t | relative errors: Schur t, inverse t', star t, star r
  10 | 8.345269e-03 | 6.61e-09, 5.74e-14, 5.36e-15, 2.76e-16
  20 | 3.694281e-05 | 2.16e+00, 2.85e-11, 1.08e-14, 3.45e-16
  40 | 7.239287e-10 | 1.28e+17, 7.29e-03, 2.14e-14, 5.18e-16
  60 | 1.418606e-14 | 3.00e+33, 1.00e+00, 2.89e-14, 5.18e-16
slice reflection norm = 0.699315
largest star inverse norm / bound = 0.9287 / 3.3257
reflection-error damping / 2 kappa_min = 1.0840 / 1.0840 1/bohr
cond(A) = 1.111934; largest gain / bound = 0.899367
limiting gain eigenvalues = 0.50141024, 0.76261290
weakest singular value at 60 bohr, reference = 1.609516e-36
weakest singular value at 60 bohr, star = 7.174499e-32
weakest singular value at 60 bohr, transfer = 1.609516e-36
non-uniform 60 bohr: largest star relative error = 3.07e-14
non-uniform 60 bohr: inverse t' relative error = 1.00e+00
1000 bohr = 52.9177 nm
norm t at 1000 bohr = 7.649944e-236
star relative errors at 1000 bohr: t 4.04e-13, r 5.18e-16
5000 bohr = 264.5886 nm
ln norm t at 5000 bohr, star / reference = -2709.413114600 / -2709.413114600
r' relative error at 5000 bohr = 3.09e-16
\end{verbatim}
